**Perrin capture of electrons by photoacid generators: numerical tests**

The program tests the utilization law $\varphi=1-e^{-nV}$, where $n$ is the density of photoacid generators (PAGs) and $V$ is the integral of the capture probability of a single PAG. For tunnelling with decay constant $\beta$ and $L=\ln(k_0\tau)$, where $k_0$ is the rate prefactor and $\tau$ the lifetime against loss, it asserts that the closed form of $V$ agrees with quadrature. It also asserts that explicit random PAG configurations reproduce $\varphi$ for a sharp sphere. For tunnelling with loss they are asserted to reproduce the average of $1-e^{-nV(t)}$ over exponentially distributed lifetimes $t$, where $V(t)$ is the capture volume reached by time $t$; this average lies below $\varphi$. Further assertions cover the barrier decay from the Schrödinger equation, the large-$L$ deficit, the second-order effect of PAG exclusion at 5 wt%, depletion with re-randomized PAGs, and the yield of coincident electrons. For the example at 20 wt% the output gives $V=6.385$ nm³ and $\varphi=0.806$, or 0.782 when the spread of lifetimes is included. At 10 mJ/cm² the mean utilization is 0.749 with re-randomized PAGs, 0.735 with static PAGs and 0.729 when the electrons are also clustered around their photons. The printed variations of barrier and lifetime change $\varphi$ more than these corrections do.

## Program and output

```python
# Result under test: an electron that can be captured by randomly placed acid
# generators (PAGs) of number density n is used with probability
#     phi = 1 - exp(-n V),   V = integral of the single-PAG capture probability.
# Capture is by tunnelling, rate k(r) = k0 exp(-beta r), against a loss rate 1/tau.
# L = ln(k0 tau); a = radius of the sphere of volume V; d = PAG exclusion diameter.
# Lengths are in nm, densities in nm^-3, times in s unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.spatial import cKDTree
from scipy.special import zeta
from scipy.stats import poisson

rng = np.random.default_rng(12345)
pi = np.pi

# ---------- inputs (rough typical values for an EUV resist) ----------
barrier_eV, k0, tau = 1.0, 1e14, 1e-9
film_density = 1.2                       # g/cm3
loading = 0.20                           # weight fraction of PAG
dose_mJ_cm2, absorption_per_um = 10.0, 5.0
wavelength_nm, electrons_per_photon = 13.5, 3
spread = 1.5                             # Gaussian spread per coordinate, nm
d = 0.8                                  # PAG exclusion diameter, nm
temperature, permittivity = 298.0, 3.0
molar_mass = 22*12.011 + 15*1.008 + 9*18.998 + 3*15.999 + 2*32.06  # C22H15F9O3S2


def density_of(weight_fraction):
    return weight_fraction*film_density*const.N_A/molar_mass*1e-21


def decay_constant(energy_eV):
    return 2*np.sqrt(2*const.m_e*energy_eV*const.e)/const.hbar*1e-9


def perrin_volume(beta_value, log_ratio):
    return 4*pi/(3*beta_value**3)*(log_ratio**3 + pi**2*log_ratio)


n0 = density_of(loading)
beta = decay_constant(barrier_eV)
L = np.log(k0*tau)
V = perrin_volume(beta, L)
a = (3*V/(4*pi))**(1/3)
phi_perrin = 1 - np.exp(-n0*V)

# ---------- tunnelling decay from the Schroedinger equation ----------
curvature = 2*const.m_e*const.e/const.hbar**2*1e-18   # per eV per nm^2


def log_transmission(width):
    wave = np.sqrt(curvature*1.0)        # incident energy 1 eV below barrier top
    sol = solve_ivp(lambda x, f: [f[1], curvature*barrier_eV*f[0]],
                    (width, 0), [1 + 0j, 1j*wave], rtol=1e-9, atol=1e-10)
    psi, slope = sol.y[:, -1]
    return -2*np.log(abs(0.5*(psi + slope/(1j*wave))))


beta_numeric = (log_transmission(1.0) - log_transmission(1.5))/0.5
assert abs(beta_numeric/beta - 1) < 1e-4

# ---------- capture volumes by quadrature ----------
V_quad = quad(lambda r: 4*pi*r*r/(1 + np.exp(beta*r - L)), 0, 5,
              points=[a], epsabs=1e-11, epsrel=1e-11, limit=200)[0]
assert abs(V_quad/V - 1) < 1e-6
ell = L + np.euler_gamma
V_fixed_time = 4*pi/(3*beta**3)*(ell**3 + pi**2*ell/2 + 2*zeta(3))
V_fixed_quad = quad(lambda r: -4*pi*r*r*np.expm1(-np.exp(L - beta*r)), 0, 5,
                    points=[a], epsabs=1e-11, epsrel=1e-11, limit=200)[0]
assert abs(V_fixed_quad/V_fixed_time - 1) < 1e-6


# ---------- average over the exponential lifetime ----------
def lifetime_average(log_ratio):
    """Weights of ln(t/tau) and reach volumes V(t) in units of beta^-3."""
    y = np.linspace(-30, 4, 1000)
    weight = np.exp(y - np.exp(y))*(y[1] - y[0])
    x = np.linspace(0, log_ratio + 40, 3000)
    captured = -np.expm1(-np.exp(log_ratio + y[:, None] - x[None, :]))
    return weight, 4*pi*(captured @ (x*x))*(x[1] - x[0])


weight, reach = lifetime_average(L)
reach = reach/beta**3
assert abs(weight @ reach/V - 1) < 1e-5
relative_spread = np.sqrt(weight @ (reach - V)**2)/V


def phi_lifetime(n):
    return 1 - weight @ np.exp(-n*reach)


phi_full = phi_lifetime(n0)
for w in (0.05, 0.1, 0.2, 0.3, 0.4):
    assert phi_lifetime(density_of(w)) < 1 - np.exp(-density_of(w)*V)

# deficit law in the limit of large L, at the same n V
u = n0*V
big_L = 400.0
weight_big, reach_big = lifetime_average(big_L)
reach_big = reach_big/(weight_big @ reach_big)
deficit = weight_big @ np.exp(-u*reach_big) - np.exp(-u)
deficit_ratio = deficit*big_L**2/(0.75*pi**2*u**2*np.exp(-u))
assert abs(deficit_ratio - 1) < 0.05

# a capture volume growing linearly in time gives the Stern-Volmer form instead
stern_volmer = u/(1 + u)
linear_reach = 1 - quad(lambda s: np.exp(-s - u*s), 0, np.inf)[0]
assert abs(linear_reach - stern_volmer) < 1e-8

# ---------- explicit random PAG configurations ----------
ball = 6.0
ball_volume = 4*pi*ball**3/3
count = int(round(n0*ball_volume))
n_ball = count/ball_volume
distance = ball*rng.random((40000, count))**(1/3)
sphere_mc = np.mean(distance.min(axis=1) < a)
total_rate = np.exp(L - beta*distance).sum(axis=1)     # in units of 1/tau
tunnel_mc = np.mean(total_rate/(1 + total_rate))
del distance
assert abs(sphere_mc - (1 - np.exp(-n_ball*V))) < 0.01
assert abs(tunnel_mc - phi_lifetime(n_ball)) < 0.01


# ---------- PAGs that exclude each other: hard-sphere Monte Carlo ----------
def empty_probability(n, replicas=100, side_count=6, sweeps=20):
    number = side_count**3
    side = (number/n)**(1/3)
    grid = (np.arange(side_count) + 0.5)*side/side_count
    start = np.stack(np.meshgrid(grid, grid, grid), -1).reshape(-1, 3)
    pos = np.repeat(start[None], replicas, axis=0)
    results = []
    for sweep in range(1, sweeps + 1):
        for i in range(number):
            trial = rng.random((replicas, 3))*side
            gap = np.abs(pos - trial[:, None, :])
            gap = np.minimum(gap, side - gap)
            dist2 = np.einsum('ijk,ijk->ij', gap, gap)
            dist2[:, i] = np.inf
            accept = dist2.min(axis=1) > d*d
            pos[accept, i] = trial[accept]
        if sweep > 8 and sweep % 2 == 0:
            for config in pos:
                tree = cKDTree(config, boxsize=side)
                near = tree.query(rng.random((1000, 3))*side)[0]
                results.append(np.mean(near > a))
    return np.mean(results)


def exclusion_term(n):
    shape = 1 - 9*d/(16*a) + d**3/(32*a**3)
    return 0.5*n*n*V*(4*pi*d**3/3)*shape


n_low = density_of(0.05)
shift_low = -np.log(empty_probability(n_low)) - n_low*V
assert abs(shift_low - exclusion_term(n_low)) < 0.006
phi_hard = 1 - empty_probability(n0)
phi_hard_second = 1 - np.exp(-n0*V - exclusion_term(n0))
assert phi_hard > phi_perrin

# ---------- finite dose: depletion and competition ----------
photon_J = const.h*const.c/(wavelength_nm*1e-9)
photon_density = dose_mJ_cm2*10/photon_J*1e-18*absorption_per_um*1e-3
m = electrons_per_photon*photon_density


def remaining(n_start, electrons):
    return np.log1p(np.expm1(V*n_start)*np.exp(-V*electrons))/V


phi_depleted = (n0 - remaining(n0, m))/m

# re-randomized PAGs: draw the number in reach afresh for every electron
stir_volume = 4000.0
left = np.full(300, int(round(n0*stir_volume)))
start_count = left[0]
shots = int(round(3*m*stir_volume))
for _ in range(shots):
    left = left - (rng.binomial(left, V/stir_volume) > 0)
stirred = (start_count - left.mean())/stir_volume
expected = start_count/stir_volume
expected -= remaining(start_count/stir_volume, shots/stir_volume)
assert abs(stirred/expected - 1) < 0.01

side = 20.0                              # periodic box for static PAGs


def captured_fraction(photons, per_photon, width, isolated=False):
    """Static PAGs; each electron in turn consumes the nearest unused PAG
    within radius a. If isolated, every photon meets a fresh set of PAGs."""
    pags = rng.random((rng.poisson(n0*side**3), 3))*side
    centres = np.repeat(rng.random((photons, 3))*side, per_photon, axis=0)
    sites = (centres + width*rng.standard_normal(centres.shape)) % side
    tree = cKDTree(pags, boxsize=side)
    near = tree.query(sites, k=12, distance_upper_bound=a)[1]
    nobody = len(pags)                   # index that marks "no further PAG"
    used, acids = set(), 0
    for number, candidates in enumerate(near.tolist()):
        if isolated and number % per_photon == 0:
            used = set()
        for j in candidates:
            if j == nobody:
                break
            if j not in used:
                used.add(j)
                acids += 1
                break
    return acids/len(sites)


def mean_and_error(runs, *arguments):
    values = [captured_fraction(*arguments) for _ in range(runs)]
    return np.mean(values), np.std(values, ddof=1)/np.sqrt(runs)


q = electrons_per_photon
photons = int(round(photon_density*side**3))
coincident = sum(poisson.sf(j, n0*V) for j in range(q))
coincident_mc = q*mean_and_error(60, photons, q, 0.0, True)[0]
assert abs(coincident_mc - coincident) < 0.04
single_photon, single_error = mean_and_error(200, photons, q, spread, True)
single_photon, single_error = q*single_photon, q*single_error
assert coincident < single_photon < q*phi_perrin

phi_static, static_error = mean_and_error(300, photons*q, 1, 0.0)
phi_cluster, cluster_error = mean_and_error(300, photons, q, spread)
assert 0.85*phi_depleted < phi_static < phi_depleted
assert phi_cluster < phi_static

# ---------- other neglected effects ----------
V_core = V - quad(lambda r: 4*pi*r*r/(1 + np.exp(beta*r - L)), 0, d/2)[0]
thermal_V = const.k*temperature/const.e
onsager = const.e/(4*pi*const.epsilon_0*permittivity*thermal_V)*1e9
diffusion_limit = (0.1*a*1e-7)**2/(6*tau)              # cm2/s
mobility_limit = diffusion_limit/thermal_V

# ---------- output ----------
print(f"PAG molar mass: {molar_mass:.1f} g/mol; film density: {film_density} g/cm3")
print(f"barrier: {barrier_eV} eV; k0: {k0:.0e} 1/s; tau: {tau*1e9:.1f} ns")
print(f"beta: {beta:.3f} 1/nm; from Schroedinger equation: {beta_numeric:.3f} 1/nm")
print(f"L = ln(k0 tau): {L:.3f}")
print(f"Perrin volume V: {V:.3f} nm3; by quadrature: {V_quad:.3f} nm3")
print(f"Perrin radius a: {a:.3f} nm")
print(f"V at fixed time t = tau: {V_fixed_time:.3f} nm3")
print(f"relative spread of V(t) over lifetimes: {relative_spread:.3f}")
print("loading wt%, n (1/nm3), nV, phi Perrin, phi with lifetimes:")
for w in (0.05, 0.1, 0.2, 0.3, 0.4):
    n = density_of(w)
    print(f"  {100*w:3.0f}  {n:.4f}  {n*V:.3f}  {1-np.exp(-n*V):.3f}"
          f"  {phi_lifetime(n):.3f}")
print(f"loading for half use: {100*loading*np.log(2)/(V*n0):.1f} wt%")
print(f"loading for 90% use: {100*loading*np.log(10)/(V*n0):.1f} wt%")
print(f"marginal gain V exp(-nV) at 20 wt%: {V*np.exp(-u):.3f} nm3")
print(f"Stern-Volmer value at 20 wt%: {stern_volmer:.3f}")
print(f"random PAGs in a ball: number {count}, n {n_ball:.4f} 1/nm3")
print(f"  sharp sphere, simulated: {sphere_mc:.3f};"
      f" formula: {1-np.exp(-n_ball*V):.3f}")
print(f"  tunnelling, simulated: {tunnel_mc:.3f};"
      f" formula: {phi_lifetime(n_ball):.3f}")
print(f"deficit / leading law at L = {big_L:.0f}: {deficit_ratio:.3f}")
print(f"PAG exclusion diameter: {d} nm")
print(f"  shift of -ln P0 at 5 wt%, simulated: {shift_low:.4f};"
      f" second order: {exclusion_term(n_low):.4f}")
print(f"  phi at 20 wt%, simulated: {phi_hard:.3f};"
      f" second order: {phi_hard_second:.3f}")
print(f"core r < {d/2} nm closed to PAGs: V {V_core:.3f} nm3,"
      f" phi {1-np.exp(-n0*V_core):.3f}")
print(f"dose: {dose_mJ_cm2} mJ/cm2; absorption: {absorption_per_um} 1/um")
print(f"photon energy: {photon_J/const.e:.2f} eV")
print(f"absorbed photons: {photon_density:.4f} 1/nm3; electrons: {m:.4f} 1/nm3")
print(f"mean phi over the dose, re-randomized PAGs: {phi_depleted:.4f}")
print(f"  acid density if every capture gives acid: {m*phi_depleted:.4f} 1/nm3")
print(f"  re-randomized test at triple dose, simulated: {stirred:.4f} 1/nm3;"
      f" formula: {expected:.4f} 1/nm3")
print(f"mean phi over the dose, static PAGs: {phi_static:.4f}"
      f" (standard error {static_error:.4f})")
print(f"  the same with clustered electrons: {phi_cluster:.4f}"
      f" (standard error {cluster_error:.4f})")
print(f"captures per isolated photon, {q} electrons:")
print(f"  far apart: {q*phi_perrin:.3f}; spread {spread} nm: {single_photon:.3f}"
      f" (standard error {single_error:.3f})")
print(f"  coincident, formula: {coincident:.3f}; simulated: {coincident_mc:.3f}")
for energy in (0.7, 1.5):
    other = perrin_volume(decay_constant(energy), L)
    print(f"barrier {energy} eV: V {other:.2f} nm3, phi {1-np.exp(-n0*other):.3f}")
for factor in (0.1, 10.0):
    other = perrin_volume(beta, L + np.log(factor))
    print(f"tau {factor*tau*1e9:.1f} ns: V {other:.2f} nm3,"
          f" phi {1-np.exp(-n0*other):.3f}")
print(f"mobility for rms drift of 0.1 a in tau: {mobility_limit:.1e} cm2/Vs")
print(f"Onsager radius at {temperature:.0f} K, permittivity {permittivity}:"
      f" {onsager:.1f} nm")
print("all good")
```

Output:

```
PAG molar mass: 562.5 g/mol; film density: 1.2 g/cm3
barrier: 1.0 eV; k0: 1e+14 1/s; tau: 1.0 ns
beta: 10.246 1/nm; from Schroedinger equation: 10.246 1/nm
L = ln(k0 tau): 11.513
Perrin volume V: 6.385 nm3; by quadrature: 6.385 nm3
Perrin radius a: 1.151 nm
V at fixed time t = tau: 7.123 nm3
relative spread of V(t) over lifetimes: 0.287
loading wt%, n (1/nm3), nV, phi Perrin, phi with lifetimes:
    5  0.0642  0.410  0.336  0.332
   10  0.1285  0.820  0.560  0.547
   20  0.2570  1.641  0.806  0.782
   30  0.3854  2.461  0.915  0.889
   40  0.5139  3.281  0.962  0.939
loading for half use: 8.4 wt%
loading for 90% use: 28.1 wt%
marginal gain V exp(-nV) at 20 wt%: 1.238 nm3
Stern-Volmer value at 20 wt%: 0.621
random PAGs in a ball: number 232, n 0.2564 1/nm3
  sharp sphere, simulated: 0.807; formula: 0.805
  tunnelling, simulated: 0.783; formula: 0.782
deficit / leading law at L = 400: 0.999
PAG exclusion diameter: 0.8 nm
  shift of -ln P0 at 5 wt%, simulated: 0.0190; second order: 0.0175
  phi at 20 wt%, simulated: 0.859; second order: 0.853
core r < 0.4 nm closed to PAGs: V 6.117 nm3, phi 0.792
dose: 10.0 mJ/cm2; absorption: 5.0 1/um
photon energy: 91.84 eV
absorbed photons: 0.0340 1/nm3; electrons: 0.1019 1/nm3
mean phi over the dose, re-randomized PAGs: 0.7486
  acid density if every capture gives acid: 0.0763 1/nm3
  re-randomized test at triple dose, simulated: 0.1848 1/nm3; formula: 0.1843 1/nm3
mean phi over the dose, static PAGs: 0.7345 (standard error 0.0010)
  the same with clustered electrons: 0.7290 (standard error 0.0010)
captures per isolated photon, 3 electrons:
  far apart: 2.418; spread 1.5 nm: 2.396 (standard error 0.004)
  coincident, formula: 1.521; simulated: 1.514
barrier 0.7 eV: V 10.90 nm3, phi 0.939
barrier 1.5 eV: V 3.48 nm3, phi 0.591
tau 0.1 ns: V 3.40 nm3, phi 0.582
tau 10.0 ns: V 10.80 nm3, phi 0.938
mobility for rms drift of 0.1 a in tau: 8.6e-07 cm2/Vs
Onsager radius at 298 K, permittivity 3.0: 18.7 nm
all good
```
